Scharfetter-Gummel fluxes for drifting ions: Boltzmann profiles at large cell Peclet number

A 40 nm oxide film holds doubly charged ions between two blocking electrodes, in a field of 0.1 MV/cm at 300 K. On ten equal cells, the steady state of the central-difference equations puts 121 % of the ions into the last cell and a density of −2.6 × 10¹⁶ cm⁻³ into the cell before it. The Scharfetter-Gummel equations on the same cells put 95.47 % into the last cell, which is the Boltzmann value. Both schemes conserve ions, and both sets of equations were solved to far more digits than are quoted. The difference lies in how the flux between two neighbouring cells is written.

**Model and sign conventions**

Let c(x,t) be the ion density, z the charge number, φ the potential and E = −φ′ the field. The diffusion coefficient D is constant, and the ions are dilute enough to neglect site filling. With the Einstein relation, the number flux, positive to the right, is

J = −D c′ + (zqD/kT) E c = −D (c′ + u′c),  u = zqφ/kT.

Conservation reads ∂c/∂t = −∂J/∂x. Setting J = 0 gives c′/c = −u′, hence c ∝ exp(−u).

For a gap of length h between nodes i and i+1, define

Δ = u(i+1) − u(i),  P = |Δ|.

P is the cell Peclet number. In a uniform field that drives ions to the right, u falls with x, so Δ = −P. The drift speed is v = zqDE/kT = D/λ, with λ = kT/(zqE), and therefore P = vh/D = h/λ.

In the example kT = 0.02585 eV and zqE = 2 × 0.01 eV/nm, so λ = 1.2926 nm. With h = 4 nm, P = 4/1.2926 = 3.0945. The potential energy of an ion changes by about three kT from one cell to the next.

**Flux from the cell equation**

Assume that J is constant and u linear within one gap. Multiply the flux law by exp(u)/D and use the product rule:

(c eᵘ)′ = eᵘ(c′ + u′c) = −(J/D) eᵘ.

Since u′ = Δ/h, the integral of eᵘ over the gap is (h/Δ)[exp(u(i+1)) − exp(u(i))]. Integrating both sides and dividing by exp(u(i)) gives

c(i+1) e^Δ − c(i) = −(Jh/D)(e^Δ − 1)/Δ.

Solve for J and define B(x) = x/(eˣ − 1), with B(0) = 1:

J = (D/h) B(Δ) [c(i) − e^Δ c(i+1)].

Because B(−x) = −x/(e⁻ˣ − 1) = x eˣ/(eˣ − 1) = eˣB(x), this becomes

J = (D/h) [B(Δ) c(i) − B(−Δ) c(i+1)].

This is the Scharfetter-Gummel (SG) flux. Two limits show what it does. For small Δ, B(Δ) ≈ 1 − Δ/2, and the central flux derived below appears. For strong drift to the right, B(Δ) = B(−P) → P and B(−Δ) = B(P) → 0, so J → (D/h)P c(i) = v c(i): the flux carries the upstream density.

**Why the Boltzmann profile survives**

In a closed one-dimensional film the flux vanishes at both ends. In a steady state the fluxes on the two sides of each cell are equal, so the flux vanishes at every face. Both B values are positive, and J = 0 gives

c(i+1)/c(i) = B(Δ)/B(−Δ) = e^(−Δ).

Multiplying these ratios from node to node, the potential steps add up and

c(i) = c(1) exp[−(u(i) − u(1))].

The spacing has dropped out, and the nodal potential may have any shape. This was tested on 15 nodes with random gaps between 0.3 and 2.0 and u = 3 sin(0.9x) + 0.02x², where at least one step exceeds two. The steady densities agreed with exp(−u) to a relative accuracy of 10⁻⁹.

On equal cells in a uniform field there is a further result. The integral of exp(x/λ) over a cell starting at x₀ is λ exp(x₀/λ)(e^P − 1), so true cell averages also grow by e^P from cell to cell. With the same number of ions, the SG unknowns are the true cell averages. In the example e^P = 22.08, and the last cell holds the share 1 − e^(−P) = 0.9547, up to a correction of order e^(−10P).

The average of the last cell is not the density at the wall. Averaging exp(−y/λ) over a distance h from the wall gives (1 − e^(−P))/P, so the wall density is the cell average times B(−P) = 3.2414. Here 9.547 × 10¹⁶ cm⁻³ becomes 3.09 × 10¹⁷ cm⁻³. A rate law at the electrode needs the wall density, not the cell average. The factor 3.2414 holds for zero flux; in the transient from a uniform start it is still about 9 % smaller after 20 s.

**What central differences do instead**

Replace c in the drift term by the mean of its two neighbours:

J = −(D/h) [c(i+1) − c(i) + Δ (c(i) + c(i+1))/2]
  = (D/h) [(1 − Δ/2) c(i) − (1 + Δ/2) c(i+1)].

With Δ = −P, zero flux requires

c(i+1)/c(i) = (1 + P/2)/(1 − P/2).

This ratio is positive for P < 2 and negative for P > 2. At P = 2 the weight of c(i+1) vanishes, so each upstream density must be zero and all ions sit in the last cell. On six cells, tests at P = 0.5 and 1.9 gave no sign change, and tests at P = 2.1 and 6 gave five, one at each face.

The reason can be read from the flux. The downstream density c(i+1) contributes +v/2 through drift and −D/h through diffusion. For P > 2 the drift part is larger, so a positive downstream density pushes a net flux towards itself. The sum can then vanish only with a negative upstream density.

In the example the ratio is 2.5473/(−0.5473) = −4.655. Counting back from the wall, the densities form a geometric series with factor −0.2148, whose sum is 1/(1 + 0.2148) times the last term. The last cell therefore holds 1.2148 of all ions, and the next one −0.261.

Below the threshold the profile is positive but still too steep. Expanding the logarithm,

ln[(1 + P/2)/(1 − P/2)] = P + P³/12 + P⁵/80 + …,

so each gap adds an error of about P³/12. With 40 cells, P = 0.7736 and the leading term over 39 gaps is 39 × 0.0386 = 1.50; the next term adds 0.14. The computed ratio of first to last density is 0.191 of the Boltzmann value, in line with exp(−1.64) = 0.19. Cells smaller than 2λ = 2.585 nm thus secure a positive steady state in this field and at this temperature, but not an accurate tail.

**Pseudocode for one time step**

The cells have widths w(i), i = 1…M, the gaps between nodes have lengths h(k), k = 1…M−1, and τ is the time step. Backward Euler evaluates the fluxes at the new time.

  for k = 1 … M−1:
    Δ = u(k+1) − u(k);  P = |Δ|
    s = 1 if P = 0, else P/expm1(P)
    if Δ > 0: f(k) = D s/h(k);  g(k) = D (s+P)/h(k)
    else:   f(k) = D (s+P)/h(k);  g(k) = D s/h(k)
  f(M) = 0;  g(0) = 0
  p(1) = w(1) + τ f(1);  y(1) = w(1) c(1)
  for i = 2 … M:
    m = τ f(i−1)/p(i−1)
    p(i) = w(i) + τ f(i) + τ g(i−1) − m τ g(i−1)
    y(i) = w(i) c(i) + m y(i−1)
  c(M) = y(M)/p(M)
  for i = M−1 … 1:
    c(i) = [y(i) + τ g(i) c(i+1)]/p(i)

The function expm1(P) returns e^P − 1 without cancellation at small P. The larger weight follows from B(−P) = B(P) + P, so one exponential per gap is enough. Adding P to the smaller weight is safe; subtracting it from the larger one would lose digits. If expm1 overflows, s should be set to zero, which leaves the upstream flux.

Work and storage grow in proportion to M. If neither u nor τ changes, f, g, m and p can be kept from step to step. If u comes from Poisson's equation, the weights must be rebuilt whenever u is updated.

**Positivity for every time step**

The pivots obey p(i) ≥ w(i) + τf(i). This holds for i = 1. If it holds for i−1, then m = τf(i−1)/p(i−1) < 1, so τg(i−1)(1 − m) ≥ 0 and it holds for i. With c ≥ 0 at the old time, each y(i) is a sum of nonnegative terms, and so is each new c(i). No limit on τ was used. The number of ions Σ w(i)c(i) is conserved because each face flux leaves one cell and enters the next.

The argument needs f and g to be nonnegative. For central differences with P > 2 one weight is negative. If all ions start in cell i+1, the density of cell i then begins at zero with a negative rate of change.

Positivity does not imply accuracy in time. A mode with rate μ is multiplied by 1/(1 − τμ) = 1 + τμ + τ²μ² + …, whereas exp(τμ) contains τ²μ²/2. The error per step is of order τ², and over a fixed time it is of order τ. For the example at 40 s, halving τ from 0.5 s to 0.25 s reduced the largest error by a factor between 1.8 and 2.2.

**The oscillation is a steady state, not an instability**

Take equal cells and a uniform field, and write J(k) = (D/h)[a c(k) − b c(k+1)]. For SG, a = B(−P) and b = B(P); for central differences, a = 1 + P/2 and b = 1 − P/2. Differentiate in time and insert dc(k)/dt = [J(k−1) − J(k)]/h:

dJ(k)/dt = (D/h²) [a J(k−1) − (a+b) J(k) + b J(k+1)],  J(0) = J(M) = 0.

Try J(k) = gᵏ sin(kθ) with g² = a/b; here g is a number, not the weight of the pseudocode. Since a/g = bg, the neighbour terms combine to bg[sin((k−1)θ) + sin((k+1)θ)] = 2bg cosθ sin(kθ). The end conditions give θ = nπ/M, and with bg = √(ab) the rates are

μ(n) = (D/h²) [−(a+b) + 2√(ab) cos(nπ/M)],  n = 1 … M−1.

Together with the zero rate of the steady state, these are all M rates. For central differences a + b = 2 and ab = 1 − P²/4. Above P = 2 the root is imaginary, and every decaying mode has the real part −2D/h². With D = 1 nm²/s and h = 4 nm this is −0.125 s⁻¹; the slowest SG mode decays at 0.1298 s⁻¹. The central solution thus settles onto its alternating profile about as fast as the SG solution settles onto the right one. A smaller time step does not remove the fault.

Open ends change the picture. The steady equation a c(i−1) − (a+b) c(i) + b c(i+1) = 0 has the solutions c = constant and c = (a/b)ⁱ. Equal end densities select the constant, and no oscillation appears even at P = 3. With end densities 1 and 0 the second solution is excited: on eight cells at P = 3 the central differences between neighbours alternate in sign, and the SG ones do not. A smooth result with equal end densities is therefore no evidence that the grid is fine enough.

**The price: extra spreading in transients**

Consider a narrow pulse far from the walls. In the SG equations ions move right at the rate R = aD/h² and left at L = bD/h². For the cell index n,

d⟨n⟩/dt = R − L,
d⟨n²⟩/dt = R⟨2n+1⟩ + L⟨−2n+1⟩ = 2⟨n⟩(R − L) + R + L.

The variance therefore grows at the rate R + L. The speed is h(R − L) = (D/h)(a − b) = DP/h = v, as it should be. The spreading corresponds to

D_eff = h²(R + L)/2 = D(a + b)/2 = D (P/2) coth(P/2).

For small P this is D(1 + P²/12); for large P it tends to vh/2. In the example D_eff/D = 1.694. The same moment equations hold for central differences, where a + b = 2 gives D itself, but with b < 0 the "pulse" is no longer a set of positive densities. The SG equilibrium is unharmed because it depends on the ratio a/b, whereas spreading depends on the sum.

A uniform start shows both errors. The reference is a grid of 400 cells, on which the two schemes agree to within 0.005 of the mean density; the reference values listed below are within 0.0001 of the converged ones (0.0613 in cell 2). After 20 s, in units of the mean density:

cell 1: reference 0.0117, SG 0.0283, central −0.0068
cell 2: reference 0.0614, SG 0.1130, central 0.0502
cell 9: reference 1.1248, SG 1.1069, central 0.2874
cell 10: reference 4.7375, SG 4.7254, central 5.4786

The largest error over all ten cells is 0.075 for SG and 0.837 for central differences. In cell 2 the central value is the closer one, so SG is not better at every point. Where the depletion front matters, SG also needs a finer grid. Followed with τ = 0.1 s, the central solution first turns negative at 17.1 s, in cell 1; with exact integration in time this happens at 16.7 s.

**A failure of the linear solver**

The first cell of the SG steady state is lower than the last by a factor of 8 × 10⁻¹³. Solving the steady equations in double precision without row exchanges gave each cell to a relative accuracy of 9 × 10⁻¹⁶. In the run reported below, a general solver with row exchanges gave 10⁻⁸ in the worst cell.

Elimination along the drift turns each row into −a c(k) + b c(k+1) = 0, which fixes the ratio directly. The next row begins with +a, so the two candidate pivots are equal in size up to rounding, and an exchange can occur. Back substitution then uses

c(k) = [(a+b) c(k+1) − b c(k+2)]/a.

Since a c(k+1) = b c(k+2), most of the bracket cancels. What remains is the fraction b/(a+b) = 0.1468/3.3882 = 0.043 of the first term, so one exchange can enlarge a relative error about 23 times. Exchanges in successive rows multiply this factor, which is how an error of 10⁻⁸ can build up. Whether they occur depends on the rounding of the matrix entries, so the same solver can also show no loss: when P is varied in steps of one part in 10⁷, most cases have no exchange and an error near 10⁻¹⁵, while about one in ten has exchanges in seven successive rows and an error of typically 10⁻⁷. The loss concerns cells that are almost empty; it matters if logarithms or ratios of their densities are used later.

**Connection with hopping**

Let ions hop between sites a distance d apart, with rates Γe^s along the field and Γe^(−s) against it, where s = zqdE/(2kT) and D = d²Γ. Zero net hopping gives the site ratio e^(2s) = e^(d/λ), again the Boltzmann ratio. The drift speed is dΓ(e^s − e^(−s)) = 2dΓ sinh s, while the linear law gives D/λ = 2dΓs. The linear law is therefore too slow by the factor sinh(s)/s. For d = 0.28 nm, s = 0.108 and the excess is 0.20 %. Setting h = d and P = 2s in the SG weight gives B(−2s) = e^s s/sinh s: SG has the hopping ratio with the linear drift speed.

**The example beside a real film**

The parameters are rough values for oxygen vacancies in lightly reduced TiO₂. A barrier of 0.7 eV and an attempt rate of 10¹³ Hz give D = 1.4 × 10⁻¹⁴ cm²/s, close to the 10⁻¹⁴ cm²/s used; such barriers vary between samples, and D depends on them exponentially. The field and the mean density of 10¹⁶ cm⁻³ are both low for a switching memory cell. At 1 MV/cm, s would be 1.08 and the hopping excess about 21 %. The ions' own charge, taken without compensating electrons and with a relative permittivity of 50, produces a field of 0.0029 MV/cm. At fixed voltage, and with the charge smeared out evenly over each plane parallel to the electrodes, it raises the wall density by about 1.4 %. To first order the relative shift is (E_s/E)(1/2 − λ/L), where E_s is the field of the ions' own charge and L the film thickness. E_s grows in proportion to the mean density and would equal the applied field near 3.5 × 10¹⁷ cm⁻³. Poisson's equation is needed well below that level: the shift of the wall density grows roughly in proportion to the mean density and already exceeds 10 % at 10¹⁷ cm⁻³. In the profile of the applied field alone, ions fill only 5 × 10⁻⁶ of the oxygen sites at the wall, so site filling is negligible there.

The smeared charge leaves out the attraction of each ion to its own image in a metal electrode. At a distance y from the metal its energy is z²q²/(16πεy), with ε the permittivity of the film; this is about 1.1 kT at y = 1 nm. Close to a metal wall it changes the density far more than the 1.4 % above. Since the number of ions is fixed, those drawn to the metal are missing farther inside, so the density several nanometres from the wall changes too. By how much depends on how closely the ions can approach the metal: with this image energy, the density at 5 nm falls to about 0.4 of the value without it for a closest approach of 0.5 nm, and to about 0.2 for 0.28 nm. The Boltzmann profile of this example is therefore that of the applied field alone, not a prediction for a real film between metal electrodes.

An electrode of 1 µm² covers 400 ions, so independent random filling would vary by 5 % between devices. The computed density of the first cell corresponds to about 3 × 10⁻¹⁰ ions under that area; it is a probability, not a population. At 400 K and the same field P falls to 2.32, still above two. With the barrier fixed at 0.7 eV, D rises about 900 times, and the drift time across the film drops from 52 s to about 0.08 s.

The main computed values are listed in the numerical output below.

Computed results

```
film, cell size: 40 nm, 4.0 nm (10 cells)
field: 0.10 MV/cm; voltage: 0.40 V
ion charge number: 2; temperature: 300 K
kT: 0.02585 eV; mean density: 1.0e+16 cm^-3
D: 1.0e-14 cm^2/s = 1.00 nm^2/s
Boltzmann decay length: 1.2926 nm
cell Peclet number P: 3.0945
central stays positive for cells below: 2.585 nm
drift speed: 0.7736 nm/s; transit: 51.7 s
SG weights forward, backward: 3.2414, 0.1468
central weights forward, backward: 2.5473, -0.5473
neighbour ratio SG: 22.077; central: -4.655
steady density, cm^-3: cell, Boltzmann average, SG, central
   6 4.0189e+11 4.0189e+11 2.5884e+14
   7 8.8725e+12 8.8725e+12 -1.2048e+15
   8 1.9588e+14 1.9588e+14 5.6076e+15
   9 4.3244e+15 4.3244e+15 -2.6100e+16
  10 9.5470e+16 9.5470e+16 1.2148e+17
first/last cell density, Boltzmann: 8.03e-13
largest relative SG error, 50 digits: 9e-16
  double, no row exchanges: 9e-16
  double, with row exchanges: 1e-08
last-cell share SG: 95.47 %
last-cell share central: 121.48 %
point density at wall: 3.0945e+17 cm^-3
central, 40 cells: P = 0.7736
  first/last ratio over Boltzmann: 0.191
slowest decay rate SG: 0.1298 1/s
slowest decay rate central: 0.1250 1/s
time step: 0.1 s
central first negative: 17.1 s, cell 1
SG spreading D_eff/D: 1.6941
transient at 20 s, density/mean: cell, fine, SG, central
   1 0.0117 0.0283 -0.0068
   2 0.0614 0.1130 0.0502
   5 0.6614 0.6494 0.6815
   9 1.1248 1.1069 0.2874
  10 4.7375 4.7254 5.4786
largest transient error/mean SG: 0.075
largest transient error/mean central: 0.837
hop length: 0.28 nm; barrier: 0.70 eV
attempt rate: 1e+13 Hz; hop D: 1.36e-14 cm^2/s
hop parameter s: 0.1083; speed excess: 0.20 %
relative permittivity: 50
ion sheet charge: 0.0128 uC/cm^2
space-charge field: 0.00290 MV/cm
wall density change by space charge: 1.35 %
oxygen site density: 6.33e+22 cm^-3
wall site occupancy: 4.9e-06
ions under 1 um^2: 400
relative count noise: 5.0 %
P at 400 K: 2.321; D factor: 871
```
